# Choosing time step and friction for damped second-order orbital dynamics

## Problem

$N$ real orthonormal orbitals, the columns of a matrix $C$, are to minimize

$$E=\sum_{i=1}^{N}\langle\phi_i|H|\phi_i\rangle$$

for a fixed Hamiltonian $H$ with levels $\varepsilon_1\le\varepsilon_2\le\dots\le\varepsilon_{\max}$ and a gap $\varepsilon_{N+1}-\varepsilon_N>0$. The orbitals are given a fictitious mass $\mu$ and a friction rate $\gamma$:

$$\mu\ddot\phi_i=-(1-P)H\phi_i-\mu\gamma\dot\phi_i,\qquad P=CC^T .$$

The force is half the negative gradient of $E$, projected out of the occupied space; the half is a convention that fixes the meaning of $\mu$. Time is discretized with step $h$, using central differences for $\ddot\phi$ and $\dot\phi$. After each step the matrix $D$ of new orbitals is orthonormalized by $D\to D(D^TD)^{-1/2}$.

(a) Show that close to the minimum the motion separates into damped oscillators, and find their smallest and largest force constants $m$ and $L$. Assume $k=L/m>1$ below.

(b) The asymptotic error factor per step is the largest modulus among the roots $z$ of all modes $x_n\propto z^n$. Which $h$ and $\gamma$ make it smallest, and what is its value?

(c) What is the best factor of fixed-step descent, $x_{n+1}=x_n-\eta Kx_n$, where $-Kx$ is the linearized force?

(d) Evaluate the results for three spinless electrons in a one-dimensional harmonic well of frequency 1, on 51 grid points 0.2 bohr apart, with $\mu=400$ (Hartree atomic units).

## Hints

1. Split the orbitals into a part in the exact occupied space and a part $VX$ in the empty space. Keep first order in $X$ in the force.
2. Write the discrete equation as a descent step plus a multiple $\beta$ of the previous displacement. Each mode then gives a quadratic equation for $z$.
3. If both roots of a real quadratic $p(z)=z^2-tz+\beta$ lie in $|z|\le r$, what are the signs of $p(r)$ and $p(-r)$?
4. Apply this to the softest and the stiffest mode, and eliminate the step length by taking a ratio.

## Solution

### (a) The modes

Let $C_0$ hold the exact occupied orbitals and $V$ the empty ones, with diagonal level matrices $\varepsilon_o$ and $\varepsilon_v$. To first order $C=C_0+VX$, apart from rotations among occupied orbitals, treated below. Then

$$HC=C_0\varepsilon_o+V\varepsilon_vX,\qquad C^THC=\varepsilon_o+O(X^2),$$

$$(1-P)HC=HC-C(C^THC)=V(\varepsilon_vX-X\varepsilon_o)+O(X^2).$$

The force on the element $X_{ai}$ is therefore $-(\varepsilon_a-\varepsilon_i)X_{ai}$. Each pair of an empty level $a$ and an occupied level $i$ is an independent oscillator, and

$$m=\varepsilon_{N+1}-\varepsilon_N,\qquad L=\varepsilon_{\max}-\varepsilon_1 .$$

Orthonormalization does not alter this. The overlap $D^TD$ differs from the unit matrix at second order, so $(D^TD)^{-1/2}$ changes $X$ at third order. A small rotation among occupied orbitals leaves $E$ unchanged and feels no force at first order, so friction brings it to rest. The orbitals may thus end as $C_0U$ with $U$ orthogonal; this replaces $\varepsilon_o$ by $U^T\varepsilon_oU$, which has the same eigenvalues.

### (b) The best time step and friction

**Recursion.** For a mode with force constant $\lambda$,

$$\mu\frac{x_{n+1}-2x_n+x_{n-1}}{h^2}=-\lambda x_n-\mu\gamma\frac{x_{n+1}-x_{n-1}}{2h}.$$

Multiply by $h^2/\mu$, set $s=\gamma h/2$, and collect terms:

$$(1+s)x_{n+1}=2x_n-(1-s)x_{n-1}-\frac{h^2}{\mu}\lambda x_n .$$

Divide by $1+s$ and define

$$\beta=\frac{1-s}{1+s},\qquad \alpha=\frac{h^2}{\mu(1+s)} .$$

Since $1+\beta=2/(1+s)$, this is

$$x_{n+1}=x_n+\beta(x_n-x_{n-1})-\alpha\lambda x_n .$$

Inserting $x_n\propto z^n$ gives

$$p(z)=z^2-tz+\beta=0,\qquad t=1+\beta-\alpha\lambda .$$

**A lower bound on the factor.** Suppose all roots satisfy $|z|\le r$ with $r<1$. (The value $r=0$ would need $\beta=0$ and $\alpha\lambda=1$ for both $\lambda=m$ and $\lambda=L$, which is impossible for $k>1$.) The product of the roots is $\beta$, so $|\beta|\le r^2$. Also $p(r)=(r-z_1)(r-z_2)\ge0$: for real roots both factors are non-negative, and for a conjugate pair the product is $|r-z_1|^2$. In the same way $p(-r)\ge0$. Dividing both conditions by $r$,

$$-\left(r+\frac{\beta}{r}\right)\le t\le r+\frac{\beta}{r}.$$

The upper limit at $\lambda=m$ gives

$$\alpha m\ge1+\beta-r-\frac{\beta}{r}=(1-r)\left(1-\frac{\beta}{r}\right),$$

and the lower limit at $\lambda=L$ gives

$$\alpha L\le1+\beta+r+\frac{\beta}{r}=(1+r)\left(1+\frac{\beta}{r}\right).$$

Because $\beta/r\le r<1$, the right side of the first inequality is positive, and the two may be divided:

$$k\le\frac{1+r}{1-r}\,\frac{1+\beta/r}{1-\beta/r}. \tag{1}$$

The function $(1+b)/(1-b)$ has derivative $2/(1-b)^2>0$, so the right side is largest at the largest allowed $b=\beta/r$, which is $r$. Hence $k\le[(1+r)/(1-r)]^2$. Taking the root, $\sqrt k\,(1-r)\le1+r$, or

$$r\ge\rho=\frac{\sqrt k-1}{\sqrt k+1}.$$

**The parameters that reach it.** Equality requires $\beta=\rho^2$ and $\alpha m=(1-\rho)^2$. With $1-\rho=2/(\sqrt k+1)$,

$$\alpha=\frac{4}{m(\sqrt k+1)^2}.$$

These values do reach $\rho$. The bound on $\alpha L$ is also met with equality, since $\alpha L=k(1-\rho)^2=(1+\rho)^2$. So $t=1+\rho^2-\alpha\lambda$ falls linearly from $2\rho$ at $\lambda=m$ to $-2\rho$ at $\lambda=L$. In between, $t^2<4\beta$, and the roots are conjugate pairs of modulus $\sqrt\beta=\rho$. At the edges they are double roots $\pm\rho$.

It remains to return to $h$ and $\gamma$. Solving the definition of $\beta$ for $s$,

$$s=\frac{1-\beta}{1+\beta}=\frac{(\sqrt k+1)^2-(\sqrt k-1)^2}{(\sqrt k+1)^2+(\sqrt k-1)^2}=\frac{2\sqrt k}{k+1},\qquad 1+s=\frac{(\sqrt k+1)^2}{k+1}.$$

Then $h^2=\mu\alpha(1+s)=4\mu/[m(k+1)]$, and with $mk=L$

$$h=2\sqrt{\frac{\mu}{L+m}} .$$

The friction is $\gamma=2s/h$. Since $s=2\sqrt{Lm}/(L+m)$,

$$\gamma=\frac{2\sqrt{Lm}}{L+m}\sqrt{\frac{L+m}{\mu}}=2\sqrt{\frac{Lm}{\mu(L+m)}} .$$

**Meaning.** The stiffest mode sets the time step. Putting $r=1$ in the limits on $t$ gives $h^2L/\mu\le4$, so stability requires $h\le2\sqrt{\mu/L}$, and the optimum lies below this limit by the factor $1/\sqrt{1+1/k}$. The softest mode, of frequency $\omega=\sqrt{m/\mu}$, sets the friction: $\gamma/(2\omega)=\sqrt{L/(L+m)}$, which tends to critical damping, $\gamma=2\omega$, for large $k$. The mass rescales time and does not enter $\rho$.

**What the factor does not say.** A double root gives $x_n=(a+bn)(\pm\rho)^n$. For a start with two equal positions, $x_{-1}=x_0=1$, we have $a=1$ and $(1-b)/(\pm\rho)=1$, so $b=1\mp\rho$ and

$$x_n=[1+(1\mp\rho)n](\pm\rho)^n .$$

The error of an edge mode therefore exceeds $\rho^n$ by a factor that grows linearly, and $\rho$ is reached per step as $n\to\infty$. The slope $b$ depends on the start. Zero central-difference velocity means $x_{-1}=x_1$, so $1-b=(1+b)\rho^2$ and $b=(1-\rho^2)/(1+\rho^2)=s$ for both edge modes. The result is also local, because it rests on the linearized force. If the gap closes, $m\to0$ and $\rho\to1$. In a self-consistent mean-field theory the density responds to the orbitals, and $m$ and $L$ must be the extreme eigenvalues of the full linearized force matrix, which must be symmetric and positive; they are then in general no longer plain level differences.

### (c) Fixed-step descent

Descent is the recursion with $\beta=0$ and $\alpha=\eta$. Inequality (1) becomes $k\le(1+r)/(1-r)$, so

$$r\ge c=\frac{k-1}{k+1}.$$

The step $\eta=2/(L+m)$ reaches it: $1-\eta\lambda$ then runs from $(L-m)/(L+m)=c$ to $-c$.

For large $k$, $-\ln\rho\approx2/\sqrt k$ while $-\ln c\approx2/k$. The number of steps for a given error reduction thus grows as $\sqrt k$ for the damped dynamics, up to the logarithmic effect of the linear factor, and as $k$ for descent. Both methods apply $H$ to the orbitals once per step.

### (d) Numbers

The grid Hamiltonian, with the three-point second difference for the kinetic energy and orbitals vanishing outside the grid, gives, in hartree,

$$m=3.468459-2.483639=0.984820,\qquad L=58.309050-0.498747=57.810303,$$

so $k=58.70$ and $\sqrt k=7.662$. Then

$$h=2\sqrt{\frac{400}{58.795}}=5.217\ \text{a.u.}=0.1262\ \text{fs},$$

$$\gamma=2\sqrt{\frac{57.810\times0.9848}{400\times58.795}}=0.0984\ \text{a.u.}=4.068\ \text{fs}^{-1},$$

$$\rho=\frac{6.662}{8.662}=0.769,\qquad c=\frac{57.70}{59.70}=0.9665 .$$

The stability limit is 5.261 a.u., and $\gamma/(2\omega)=0.992$. The values of $L$ and $k$ belong to the grid, not to the well. Halving the spacing in the same box gives $m=0.996$, $L=207$ and $k=208$; extending the grid to 81 points at the same spacing leaves $m$ unchanged and gives $L=75.9$ and $k=77$. A direct numerical search over $h$ and $\gamma$ finds the same optimum.

The full nonlinear dynamics was started with two equal first positions, $C_{-1}=C_0^{\rm start}$, taken as the orbitals of a well displaced by 0.5 bohr plus one draw of random noise of standard deviation 0.01 per grid component, at an energy error of 0.764 hartree relative to the exact minimum. The displacement alone accounts for 0.375 hartree of this; the noise supplies the rest. It excites all modes, and about 70% of its energy lies in modes with force constant above $L/2$. With this start the damped error first rises, to 0.98 hartree after one step, because the stiff modes overshoot. After 50 steps the error is $6.1\times10^{-10}$ hartree with damped dynamics and $1.3\times10^{-2}$ hartree with descent. It stays below $10^{-10}$ hartree from step 54 and step 325 respectively. The energy error is quadratic in the amplitudes, so its asymptotic factors per step are $\rho^2$ and $c^2$. For twenty other noise draws the initial error lay between 0.68 and 0.98 hartree, and the counts were 54 and 323 to 326.

The ratio of these counts is 6.0, whereas the factors alone suggest $\ln\rho/\ln c=7.7$. The linear factor accounts for most of the difference. For the softest mode it is $1+0.231\times54\approx13.5$ at step 54, which costs about $\ln13.5/0.263\approx10$ steps; without them the ratio would be $325/44\approx7.4$. This is an estimate. It applies the linearized motion from the first step on, and it assumes that the softest mode carries the final error. The second assumption holds approximately: at step 54 the softest mode carries about 85% of the energy error. Modes with force constant above $L/2$, excited by the noise, carry about 15%; with this start the stiffest of them has the larger factor $1+(1+\rho)n$. These shares depend on the noise draw (80% to 99% for the softest mode over twenty other draws) and on the start: with zero central-difference velocity the share of the modes above $L/2$ falls below 1%, and the count remains 54.

## Variation 1: wrong friction, right time step

*Keep the optimal $h$ but halve or double $\gamma$. What is the factor?*

Let $q=1-h^2\lambda/(2\mu)=1-2\lambda/(L+m)$, which runs from $c$ to $-c$. Since $t/2=q/(1+s)$ and $\beta=(1-s^2)/(1+s)^2$,

$$z=\frac{t}{2}\pm\sqrt{\frac{t^2}{4}-\beta}=\frac{q\pm\sqrt{q^2-(1-s^2)}}{1+s}.$$

The optimal $s$ satisfies $s^2=4k/(k+1)^2=1-c^2$. For smaller $s$, every $q^2\le c^2$ is below $1-s^2$, all roots are complex, and the factor is

$$\sqrt\beta=\sqrt{\frac{1-s}{1+s}} .$$

For larger $s$, up to 1, the edge modes are overdamped. The larger real root grows with $|q|$ and is at least $\sqrt\beta$, because the product of the roots is $\beta$. The edges $|q|=c$ therefore decide:

$$\frac{c+\sqrt{c^2-1+s^2}}{1+s}.$$

Here the optimal $s$ is 0.2567. Half the friction, $s=0.1283$, gives $\sqrt{0.8717/1.1283}=0.879$. Twice the friction, $s=0.5133$, gives $(0.9665+0.4446)/1.5133=0.932$. Both are well above 0.769, and in this example doubling costs more than halving.

## Variation 2: descent as a case of the dynamics

*At the same $h$, which friction turns the damped dynamics into fixed-step descent, and is the resulting descent step a good one?*

The memory of the previous displacement vanishes when $\beta=0$, that is $s=1$ or $\gamma=2/h$. The remaining coefficient is

$$\alpha=\frac{h^2}{2\mu}=\frac{1}{2\mu}\,\frac{4\mu}{L+m}=\frac{2}{L+m},$$

which is the best descent step of part (c). The last formula of Variation 1 agrees: at $s=1$ it gives $(c+c)/2=c$. In the example $\gamma=2/5.217=0.383$ a.u., about 3.9 times the optimal friction. At this time step, the whole gain over the best descent comes from lowering the friction.

## Computed results

```
grid points: 51, spacing: 0.2 bohr
filled orbitals: 3
well frequency: 1.0 a.u.
fictitious mass: 400 a.u.
start displacement: 0.5 bohr
start noise per grid component: 0.01
lowest level: 0.498747 hartree
highest filled level: 2.483639 hartree
lowest empty level: 3.468459 hartree
highest level: 58.309050 hartree
exact total energy: 4.476107 hartree
smallest curvature m: 0.984820 hartree
largest curvature L: 57.810303 hartree
condition number k: 58.7014
square root of k: 7.6617
optimal time step h: 5.21662 a.u. = 0.12618 fs
Verlet stability limit: 5.26087 a.u.
optimal friction gamma: 0.098403 a.u. = 4.06814 fs^-1
gamma / (2 omega_soft): 0.99159
s = gamma h / 2: 0.256667
momentum coefficient beta: 0.591512
gradient coefficient alpha: 0.054138 hartree^-1
damped factor rho, formula: 0.769098
search: h = 5.21662 a.u., gamma = 0.098403 a.u.
search: smallest factor = 0.769098
best descent step: 0.034016 hartree^-1
descent factor, formula: 0.966500
descent factor, nonlinear run: 0.966500
soft mode, run: root sum 1.53820, sqrt(product) 0.76910
stiff mode, run: root sum -1.53820, sqrt(product) 0.76910
factor with half the friction: 0.878934
factor with twice the friction: 0.932418
initial energy error: 0.763860 hartree
energy error after 20 steps: damped 7.298e-04, descent 1.006e-01 hartree
energy error after 50 steps: damped 6.100e-10, descent 1.300e-02 hartree
energy error threshold: 1e-10 hartree
steps to stay below threshold, damped: 54
steps to stay below threshold, descent: 325
ratio of step counts: 6.02
ratio of logarithms of factors: 7.70
```
